# Oxygen allowance of a thin alumina-forming alloy foil: a numerical check

```python
"""Oxygen allowance of a thin alumina-forming alloy foil.

Result under test: a foil of thickness t and density rho, oxidized on both
faces to Al2O3 while its mean Al content falls from c0 to c1, takes up
    w = r*rho*t*(c0-c1)/2 per face,   r = 3*M_O/(2*M_Al),
when contents are referred to the initial foil mass, and w/(1-c1) when c1 is
the mass fraction in the remaining alloy.
Also tested: the late-stage Al profile across the foil, far from its edges,
under parabolic scale growth w^2 = k*time with Al diffusivity D, and the effect
of oxidized edges on the oxygen per area at a given mean Al content.
Internal units: g, cm, s; contents are mass fractions.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs
thickness = 50e-4
density = 7.2
c0, c1 = 0.05, 0.01
M_O, M_Al, M_Cr = 15.999, 26.9815, 51.996      # g/mol
k_growth = 1e-12                               # g^2/cm^4/s, rough, 1100 C
D_Al = 1e-9                                    # cm^2/s, rough, 1100 C
E_growth = 3.6                                 # eV, rough
rho_alumina, rho_chromia = 3.98, 5.2           # g/cm^3, rough
side_a, side_b = 2.0, 1.0                      # coupon sides, cm
expansion = 1.5e-5                             # 1/K, rough
transient = 50e-7                              # chromia layer, cm, assumed
thickness_error = 1e-4                         # cm

# Closed formulas
r = 3 * M_O / (2 * M_Al)
al_per_face = density * thickness * (c0 - c1) / 2
w = r * al_per_face
w_shrink = w / (1 - c1)

# Independent road: atom inventory of 1 cm^2 of foil (two faces)
atom_gram = const.atomic_mass * 1e3
foil_mass = density * thickness
n_al_start = c0 * foil_mass / (M_Al * atom_gram)


def al_content(units, remaining_alloy):
    """Al mass fraction after forming this many Al2O3 formula units."""
    al_mass = (n_al_start - 2 * units) * M_Al * atom_gram
    lost = 2 * units * M_Al * atom_gram
    return al_mass / (foil_mass - lost if remaining_alloy else foil_mass)


def oxygen_from_inventory(remaining_alloy):
    fraction = brentq(lambda f: al_content(f * n_al_start / 2,
                                           remaining_alloy) - c1,
                      0.0, 1.0, xtol=1e-14)
    oxygen_atoms = 3 * fraction * n_al_start / 2
    return oxygen_atoms * M_O * atom_gram / 2


w_count = oxygen_from_inventory(False)
w_shrink_count = oxygen_from_inventory(True)
assert abs(w_count / w - 1) < 1e-10
assert abs(w_shrink_count / w_shrink - 1) < 1e-10
assert round(w_count * 1e3, 2) == 0.64
assert round(w_shrink_count * 1e3, 2) == 0.65

# Al profile: quasi-steady formulas
half = thickness / 2
flux_end = k_growth / (2 * r * w)
profile_drop = flux_end * half / (2 * density * D_Al)
surface_loss = k_growth * half**2 / (6 * D_Al * w)

# Independent road: implicit finite-volume diffusion in half the foil
cells, steps = 100, 2000
dx = half / cells
uptake = np.linspace(0.0, w, steps + 1)
content = np.full(cells, c0)
surface = np.empty(steps)
for i in range(steps):
    dw = uptake[i + 1] - uptake[i]
    dt = (uptake[i + 1]**2 - uptake[i]**2) / k_growth
    lam = D_Al * dt / dx**2
    bands = np.full((3, cells), -lam)
    bands[1] = 1 + 2 * lam
    bands[1, 0] = bands[1, -1] = 1 + lam
    source = content.copy()
    source[0] -= dw / (r * density * dx)
    content = solve_banded((1, 1), bands, source)
    al_flux = dw / (r * dt)
    surface[i] = content[0] - al_flux * dx / (2 * density * D_Al)
drop_numeric = content[-1] - surface[-1]
late = slice(steps // 2, None)
assert np.all(np.diff(surface[late]) < 0)
w_surface = np.interp(-c1, -surface[late], uptake[1:][late])
loss_numeric = w - w_surface
assert abs(drop_numeric / profile_drop - 1) < 0.02   # slowly varying flux
assert abs(loss_numeric / surface_loss - 1) < 0.02   # slowly varying flux

# Coupon with oxidized edges
w_edges = w / (1 + thickness / side_a + thickness / side_b)
coupon_oxygen = r * density * side_a * side_b * thickness * (c0 - c1)
coupon_area = 2 * (side_a * side_b + (side_a + side_b) * thickness)
assert abs(coupon_oxygen / coupon_area / w_edges - 1) < 1e-12

# Derived numbers and neglected effects
oxygen_share = 3 * M_O / (3 * M_O + 2 * M_Al)
scale = w / oxygen_share / rho_alumina
time_1100 = w**2 / k_growth
T1, T2 = 1100 + const.zero_Celsius, 1200 + const.zero_Celsius
k_eV = const.k / const.e
speedup = np.exp(E_growth / k_eV * (1 / T1 - 1 / T2))
w_hot = w / (1 + expansion * (1100 - 20))**2
chromia_share = 3 * M_O / (3 * M_O + 2 * M_Cr)
w_transient = transient * rho_chromia * chromia_share
w_thickness = r * density * thickness_error * (c0 - c1) / 2
atoms_A2 = w / (M_O * atom_gram) / 1e16


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Foil thickness", thickness * 1e4, "um", ".1f")
show("Foil density", density, "g/cm3", ".2f")
show("Initial Al content", c0 * 100, "wt%", ".1f")
show("Final Al content", c1 * 100, "wt%", ".1f")
show("Molar mass O", M_O, "g/mol", ".3f")
show("Molar mass Al", M_Al, "g/mol")
show("Foil mass per area", foil_mass * 1e3, "mg/cm2", ".2f")
show("Al released, both faces", 2 * al_per_face * 1e3, "mg/cm2")
show("Al released per face", al_per_face * 1e3, "mg/cm2")
show("Oxygen-to-Al mass ratio r", r, "(dimensionless)")
show("Oxygen per face, initial-mass reference", w * 1e3, "mg/cm2")
show("Same, from atom inventory", w_count * 1e3, "mg/cm2")
show("Same, as O atoms", atoms_A2, "per A2", ".0f")
show("Oxygen, both faces together", 2 * w * 1e3, "mg/cm2")
show("Oxygen per face, remaining-alloy reference", w_shrink * 1e3, "mg/cm2")
show("Same, from atom inventory", w_shrink_count * 1e3, "mg/cm2")
show("Oxygen mass share of alumina", oxygen_share, "(dimensionless)")
show("Alumina density (rough)", rho_alumina, "g/cm3", ".2f")
show("Alumina scale thickness per face", scale * 1e4, "um", ".2f")
show("Growth constant k, 1100 C (rough)", k_growth, "g2/cm4/s", ".1e")
show("Al diffusivity D, 1100 C (rough)", D_Al, "cm2/s", ".1e")
show("Activation energy of k (rough)", E_growth, "eV", ".1f")
show("Time to depletion, 1100 C", time_1100 / 3600, "h", ".0f")
show("Growth constant ratio, 1200 C to 1100 C", speedup, "", ".1f")
show("Time to depletion, 1200 C", time_1100 / speedup / 3600, "h", ".0f")
show("Diffusion time h^2/D", half**2 / D_Al / 3600, "h", ".2f")
show("Al flux into scale at end", flux_end, "g/cm2/s", ".2e")
show("Final centre-surface Al drop, formula", profile_drop * 100, "wt%")
show("Final centre-surface Al drop, simulation", drop_numeric * 100, "wt%")
show("Surface-criterion loss, formula", surface_loss * 1e3, "mg/cm2", ".5f")
show("Surface-criterion loss, simulation", loss_numeric * 1e3,
     "mg/cm2", ".5f")
show("Coupon side a", side_a * 10, "mm", ".0f")
show("Coupon side b", side_b * 10, "mm", ".0f")
show("Oxygen per total coupon area with edges", w_edges * 1e3, "mg/cm2")
show("Thermal expansion coefficient (rough)", expansion, "1/K", ".1e")
show("Oxygen per hot face area, 1100 C", w_hot * 1e3, "mg/cm2")
show("Transient chromia layer (assumed)", transient * 1e7, "nm", ".0f")
show("Chromia density (rough)", rho_chromia, "g/cm3", ".1f")
show("Oxygen held in transient chromia", w_transient * 1e3, "mg/cm2")
show("Foil thickness error", thickness_error * 1e4, "um", ".1f")
show("Oxygen change from thickness error", w_thickness * 1e3, "mg/cm2")
print("PASS")
```

Printed output:

```
Foil thickness: 50.0 um
Foil density: 7.20 g/cm3
Initial Al content: 5.0 wt%
Final Al content: 1.0 wt%
Molar mass O: 15.999 g/mol
Molar mass Al: 26.9815 g/mol
Foil mass per area: 36.00 mg/cm2
Al released, both faces: 1.4400 mg/cm2
Al released per face: 0.7200 mg/cm2
Oxygen-to-Al mass ratio r: 0.8894 (dimensionless)
Oxygen per face, initial-mass reference: 0.6404 mg/cm2
Same, from atom inventory: 0.6404 mg/cm2
Same, as O atoms: 2411 per A2
Oxygen, both faces together: 1.2808 mg/cm2
Oxygen per face, remaining-alloy reference: 0.6469 mg/cm2
Same, from atom inventory: 0.6469 mg/cm2
Oxygen mass share of alumina: 0.4707 (dimensionless)
Alumina density (rough): 3.98 g/cm3
Alumina scale thickness per face: 3.42 um
Growth constant k, 1100 C (rough): 1.0e-12 g2/cm4/s
Al diffusivity D, 1100 C (rough): 1.0e-09 cm2/s
Activation energy of k (rough): 3.6 eV
Time to depletion, 1100 C: 114 h
Growth constant ratio, 1200 C to 1100 C: 7.9 
Time to depletion, 1200 C: 14 h
Diffusion time h^2/D: 1.74 h
Al flux into scale at end: 8.78e-10 g/cm2/s
Final centre-surface Al drop, formula: 0.0152 wt%
Final centre-surface Al drop, simulation: 0.0153 wt%
Surface-criterion loss, formula: 0.00163 mg/cm2
Surface-criterion loss, simulation: 0.00163 mg/cm2
Coupon side a: 20 mm
Coupon side b: 10 mm
Oxygen per total coupon area with edges: 0.6356 mg/cm2
Thermal expansion coefficient (rough): 1.5e-05 1/K
Oxygen per hot face area, 1100 C: 0.6201 mg/cm2
Transient chromia layer (assumed): 50 nm
Chromia density (rough): 5.2 g/cm3
Oxygen held in transient chromia: 0.0082 mg/cm2
Foil thickness error: 1.0 um
Oxygen change from thickness error: 0.0128 mg/cm2
PASS
```
